# Mean First-Passage Time up a Harmonic Ladder and Si–H Bond Breaking

**Scaling and statement**

A vibrating bond gains and loses quanta at random, and it breaks when it first holds $N$ of them. Let the level $n$ go up at rate $(n+1)u$ and down at rate $nd$. The two constants $u>0$ and $d\ge 0$ are the only dimensional quantities, and both are inverse times. If time is measured in units of $1/u$, the rates become $n+1$ and $nr$, where $r=d/u$. The mean time $T_N$ from level 0 to the first arrival at level $N$ must therefore have the form

$$T_N=\frac{1}{u}\,F_N(r),\qquad r=\frac{d}{u}. \tag{1}$$

Dimensional analysis leaves the function $F_N$ open. The dynamics fixes it:

$$T_N=\sum_{n=0}^{N-1}\frac{1}{u(n+1)}\sum_{k=0}^{n}\left(\frac{d}{u}\right)^k. \tag{2}$$

Three assumptions enter. The process has no memory: the rates depend on the present level alone. Steps connect neighbouring levels only. The first arrival at $N$ ends the process, so nothing returns from there. At $n=0$ the downward rate $nd$ vanishes, and no separate boundary condition is needed.

**Where the rates come from**

For a harmonic oscillator the displacement is $x=x_0(a+a^\dagger)$, with $x_0$ a length and $a^\dagger|n\rangle=\sqrt{n+1}\,|n+1\rangle$. Hence

$$|\langle n+1|x|n\rangle|^2=x_0^2(n+1), \tag{3}$$

and all matrix elements between levels that are not neighbours vanish. If the surroundings couple linearly to $x$ and weakly enough for golden-rule rates between populations, the step between $n$ and $n+1$ carries the weight $n+1$ in both directions. Going down from $n$ uses the pair $(n-1,n)$, so its weight is $n$.

Let $\Gamma$ be the spontaneous decay rate of the first excited level into a heat bath, and let $\bar n=[e^{\hbar\omega/k_BT}-1]^{-1}$ be the thermal occupation at the vibrational quantum $\hbar\omega$. Let passing charge carriers drive the step $0\to1$ at rate $w$. If their energies are spread over a range much wider than $\hbar\omega$, they drive the reverse step at nearly the same rate. Then

$$u=w+\Gamma\bar n,\qquad d=w+\Gamma(\bar n+1),\qquad d-u=\Gamma. \tag{4}$$

**The mean is finite**

From any level $n<N$ the process can make $N-n$ upward steps in succession within a fixed time $t_0$. This has positive probability because $u>0$. There are finitely many starting levels, so the smallest of these probabilities, $q$, is positive. The chance of surviving $m$ intervals of length $t_0$ is at most $(1-q)^m$. The survival probability $S(t)$ thus falls at least geometrically, and $T_N=\int_0^\infty S(t)\,dt$ is finite, as are the higher moments.

**Splitting the climb into rungs**

Upward steps cannot skip a level, so a path from 0 to $N$ must first reach 1, then 2, and so on. Let $\tau_n$ be the mean time from level $n$ to the first arrival at $n+1$, including all excursions below $n$. Since the process has no memory, each stage starts afresh, and

$$T_N=\sum_{n=0}^{N-1}\tau_n. \tag{5}$$

A bond that starts at level $m$ instead of 0 needs the same sum with lower limit $m$.

At level $n$ the total rate of leaving is $(n+1)u+nd$, so the mean wait is its inverse. The next step goes down with probability $nd/[(n+1)u+nd]$. In that case the process must return from $n-1$ to $n$, which takes $\tau_{n-1}$ on average, and then still has to climb from $n$ to $n+1$, which takes $\tau_n$. An upward step finishes the rung at no further cost. For $n\ge1$,

$$\tau_n=\frac{1}{(n+1)u+nd}+\frac{nd}{(n+1)u+nd}\,(\tau_{n-1}+\tau_n). \tag{6}$$

Multiplying by the denominator gives

$$[(n+1)u+nd]\,\tau_n=1+nd\,\tau_{n-1}+nd\,\tau_n.$$

The term $nd\,\tau_n$ stands on both sides and cancels, because $\tau_n$ is finite:

$$(n+1)u\,\tau_n=1+nd\,\tau_{n-1},\qquad u\tau_0=1. \tag{7}$$

The second relation holds because level 0 can only go up, at rate $u$.

**Solving the recursion**

Define the dimensionless quantity $s_n=(n+1)u\tau_n$. Replacing $n$ by $n-1$ gives $s_{n-1}=nu\tau_{n-1}$, so the last term of (7) is

$$nd\,\tau_{n-1}=\frac{d}{u}\,(nu\,\tau_{n-1})=r\,s_{n-1}.$$

The level-dependent factors have disappeared:

$$s_n=1+r\,s_{n-1},\qquad s_0=1. \tag{8}$$

The cancellation occurs because the downward weight of level $n$ equals the upward weight of level $n-1$, as (3) requires. Repeated substitution gives $s_1=1+r$, $s_2=1+r+r^2$, and in general $s_n=\sum_{k=0}^n r^k$. Induction confirms it: if this holds for $n-1$, then $1+r\sum_{k=0}^{n-1}r^k=\sum_{k=0}^{n}r^k$. Therefore

$$\tau_n=\frac{1}{u(n+1)}\sum_{k=0}^{n}r^k, \tag{9}$$

and insertion into (5) proves (2).

A small case shows the arithmetic. For $N=4$, $u=1\ \mathrm{s^{-1}}$ and $d=2\ \mathrm{s^{-1}}$, the rung times are $1$, $3/2$, $7/3$ and $15/4$ s. Their sum is 8.583333 s. Numerical integration of the survival probability, obtained from the rate equations without using (2), gives the same value to the printed digits.

For $r\ne1$ the geometric sum can be carried out. With $m=n+1$,

$$T_N=\frac{1}{u(r-1)}\sum_{m=1}^{N}\frac{r^m-1}{m}. \tag{10}$$

**Three regimes of the climb**

Without downward steps, $r=0$ and each inner sum in (2) is 1. Then $T_N=H_N/u$, where $H_N=\sum_{m=1}^N1/m$. The higher rungs are faster because the upward rate grows with $n$.

For $d=u$ each inner sum is $n+1$, which cancels the denominator. Every rung takes $1/u$, and $T_N=N/u$. The growing upward rate just makes up for the growing number of setbacks.

For $0<r<1$ and large $N$, use $\sum_{m=1}^{\infty}r^m/m=-\ln(1-r)$ in (10):

$$T_N\simeq\frac{H_N+\ln(1-r)}{u-d}. \tag{11}$$

The time grows as $\ln N$. The mean level of the unterminated ladder shows why: it obeys $d\langle n\rangle/dt=u\langle n+1\rangle-d\langle n\rangle=u+(u-d)\langle n\rangle$, and so grows exponentially at rate $u-d$.

For $r>1$ the mean level instead settles at $u/(d-u)$, and reaching a level far above it requires a rare fluctuation. At fixed $N$ and large $r$, the term $m=N$ dominates (10):

$$T_N\simeq\frac{r^N}{uN(r-1)}. \tag{12}$$

For $N\ge2$ the term $m=N-1$ adds a relative correction of about $N/[(N-1)r]$.

Large $N$ at fixed $r>1$ is a different limit, because several terms near the top then contribute. Set $m=N-j$ and take out the factor $r^N/N$. What remains is $\sum_{j=0}^{N-1}r^{-j}N/(N-j)$, apart from the subtracted ones in (10), which contribute $NH_N/r^N\to0$. Since $N/(N-j)=1+j/(N-j)\le1+j$, the terms are bounded by those of a convergent series, and the limit may be taken term by term. The sum tends to $\sum_j r^{-j}=r/(r-1)$, so

$$T_N\simeq\frac{r^{N+1}}{uN(r-1)^2}. \tag{13}$$

**The population estimate and its missing factor**

Equation (12) also follows from a simple picture. On an unterminated ladder with $r>1$, the stationary populations balance on each rung: $(n+1)uP_n=(n+1)dP_{n+1}$. Thus $P_{n+1}=P_n/r$, and normalization gives

$$P_n=(1-r^{-1})\,r^{-n}. \tag{14}$$

This is a Boltzmann law with an effective temperature defined by $k_BT_{\rm eff}=\hbar\omega/\ln r$. If level $N-1$ kept this population, the escape rate would be $NuP_{N-1}$. Its inverse is $r^{N-1}/[Nu(1-r^{-1})]$, which is the right side of (12).

Escape, however, depletes the top. To find by how much, put every bond that reaches $N$ back at level 0 at once. In the steady state the same upward current $J=1/T_N$ then crosses every rung, with nothing at $N$:

$$J=(n+1)(uP_n-dP_{n+1}),\qquad P_N=0. \tag{15}$$

Put $Q_n=r^nP_n$. Multiplying (15) by $r^n/[u(n+1)]$ gives $Q_n-Q_{n+1}=Jr^n/[u(n+1)]$. At the top this yields $Q_{N-1}=Jr^{N-1}/(uN)$. Summing over all rungs yields $Q_0=(J/u)\sum_{n=0}^{N-1}r^n/(n+1)$, which for large $N$ tends to $(J/u)(r^{N-1}/N)\,r/(r-1)$ by the argument that led to (13). Hence $Q_{N-1}/Q_0\to(r-1)/r$, whereas (14) would give 1. The population at $N-1$ is lower by this factor, and the passage time is longer by $r/(r-1)$, the ratio of (13) to (12).

**The spread of passage times**

A mean describes a lifetime fully only if the distribution is known. Let $p$ be the probability that a bond leaving level 0 reaches $N$ before returning to 0. If $h_n$ is the corresponding probability from level $n$, then $h_0=0$, $h_N=1$, and averaging over the next step gives

$$(n+1)(h_{n+1}-h_n)=nr(h_n-h_{n-1}),\qquad 1\le n<N.$$

So $h_{n+1}-h_n=h_1r^n/(n+1)$. Summing the differences to 1 gives

$$p=h_1=\left[\sum_{n=0}^{N-1}\frac{r^n}{n+1}\right]^{-1}. \tag{16}$$

For fixed $r>1$ this tends to zero as $N$ grows. The number $K$ of failed excursions has mean $(1-p)/p$ and variance $(1-p)/p^2$. Let failed excursions, each with its wait at level 0, last a time of mean $c$ and variance $\sigma^2$. As $N$ grows at fixed $r>1$, $c$ and $\sigma$ approach the finite values of the unterminated ladder, so $\sigma^2/c^2$ stays bounded. Neglecting the final successful excursion, the variance of the total divided by the squared mean is

$$\frac{\sigma^2}{c^2}\,\frac{p}{1-p}+\frac{1}{1-p}\;\longrightarrow\;1. \tag{17}$$

The number of failures is geometrically distributed, and for small $p$ the total time becomes exponentially distributed. Without downward steps the picture changes: the passage is a sum of $N$ independent waits, and the ratio of standard deviation to mean is $(\sum_{m=1}^N m^{-2})^{1/2}/H_N$. For $N=14$ this is 0.39.

**A Si–H bond under hot-carrier stress**

Hydrogen saturates silicon dangling bonds at the Si/SiO$_2$ interface. Its loss leaves electrically active defects that degrade a transistor. Take the Si–H stretching mode with rough values: quantum 0.25 eV, vibrational lifetime 1 ns, escape barrier 2.5 eV, dissociation energy 3.3 eV, and lattice temperature 300 K. The carrier-driven rate is chosen as $w=10^8\ \mathrm{s^{-1}}$.

To count the rungs, use a Morse oscillator, whose gaps shrink with height. Its levels above the ground level are $E_n=n\hbar\omega_e-n(n+1)\chi$, and $\hbar\omega_e-2\chi=0.25$ eV is the first gap. The dissociation energy, measured from the ground level, is the largest value of $E_n$ for continuous $n$, which is $(\hbar\omega_e-\chi)^2/(4\chi)$. Setting it to 3.3 eV gives $\chi=4.923$ meV. Level 13 lies at 2.482 eV and level 14 at 2.604 eV, so $N=14$. The rates remain those of the harmonic ladder; this mixture is examined below.

The thermal occupation is $6.313\times10^{-5}$. With $\Gamma=10^9\ \mathrm{s^{-1}}$, (4) gives

$$u=1.0006\times10^8\ \mathrm{s^{-1}},\qquad d=1.1001\times10^9\ \mathrm{s^{-1}},\qquad r=10.99.$$

The effective vibrational temperature is 1210 K. Since $u(r-1)=\Gamma$, the last rung takes

$$\tau_{13}=\frac{r^{14}-1}{14\,\Gamma}\approx\frac{3.77\times10^{14}}{1.4\times10^{10}\ \mathrm{s^{-1}}}\approx2.69\times10^4\ \mathrm{s}. \tag{18}$$

The first rung takes 10 ns. The rung before the last takes $2.64\times10^3$ s, smaller than $\tau_{13}$ by the factor $13r/14\approx10.2$. The sum is

$$T_{14}=2.98\times10^4\ \mathrm{s}=8.3\ \mathrm{h}, \tag{19}$$

of which the last rung contributes 90%. The population estimate (12) equals $\tau_{13}$ apart from the 1 subtracted in (18), and is therefore about 10% below the total. The ratio of standard deviation to mean is 1.000000, as expected from (17).

The sensitivity to the drive follows from (13). With $u(r-1)=\Gamma$ it reads $T_N\simeq ur^{N+1}/(N\Gamma^2)$. At fixed $\Gamma$, $r=1+\Gamma/u$ gives $d\ln r/d\ln u=-(r-1)/r$, so

$$\frac{d\ln T_N}{d\ln u}\simeq1-(N+1)\frac{r-1}{r}\approx-12.6. \tag{20}$$

Here $u$ and $w$ are nearly equal, and the slope computed from (2) with respect to $w$ is $-12.62$. Near this operating point, a 1% increase in the drive shortens the ladder's mean time by about 12%. With the Morse rates, overtones and tunnelling described below, the dependence is weaker, with a slope of about $-7.6$.

**What the harmonic ladder leaves out**

Each factor below is the changed time divided by (19), with the other settings held fixed unless stated.

- *Rung count.* Equal spacing of 0.25 eV would give $N=10$ and a factor $9.6\times10^{-5}$. One rung fewer than 14 gives 0.098, one more gives 10.3.
- *Morse matrix elements and gaps, single steps.* The factor is 0.59. The separate shares of the two changes were not computed.
- *Overtone jumps.* An anharmonic oscillator can change by several quanta at once. Allowing these jumps, with at most 1 eV gained in each, lowers the factor from 0.59 to $1.7\times10^{-3}$. This takes the carriers to drive upward and downward jumps equally well, which for jumps of up to 1 eV needs an energy spread much wider than 1 eV. With fewer energetic carriers the reduction is weaker. The splitting (5) then fails, since rungs can be skipped.
- *Tunnelling.* An inverted-parabola barrier with a curvature quantum of 0.1 eV and an attempt rate of $6\times10^{13}\ \mathrm{s^{-1}}$, applied at the Morse heights but with harmonic ladder rates, gives 0.028. Most escapes then start from level 12, which lies 0.15 eV below the barrier top. The factor depends strongly on the assumed curvature quantum: it is 0.098 for 0.05 eV and 0.0021 for 0.2 eV.
- *Finite carrier energy.* For a carrier energy scale of 0.5 eV, the carriers' downward rate is $we^{0.25/0.5}=1.65w$. The factor is 2.1.
- *Lattice at 400 K.* With the same vibrational lifetime, the factor is 0.92. The harmonic ladder understates the effect of heating, because its gaps stay at 0.25 eV. With Morse matrix elements and gaps and single steps, going from 300 K to 400 K multiplies the time by 0.49.
- *Vibrational lifetime.* At fixed $w$, (2) gives a factor of about $4\times10^3$ for a lifetime of 0.5 ns and $4.6\times10^{-4}$ for 2 ns. A factor of two in this one input thus changes the ladder time by more than three orders of magnitude. With Morse rates, overtones and tunnelling included, the change is about two orders.

Morse rates, overtones and tunnelling together give $2.5\times10^{-4}$, or 7.5 s instead of 8.3 h. Of these three corrections, taken at the chosen parameters, overtones reduce the time most. The result (2) is exact for the ladder defined at the start, but (19) is an illustration of that ladder and not a prediction of a bond's lifetime.

Without carriers, (2) gives $4.5\times10^{48}$ s at 300 K. This number shows a fault of the mixed model. Fourteen harmonic quanta cost $14\times0.25=3.5$ eV, while Morse level 14 lies at 2.604 eV. With $k_BT\approx0.026$ eV, the excess of 0.9 eV changes the Boltzmann factor by about $10^{15}$. The harmonic rates with a Morse rung count should therefore not be used for purely thermal bond breaking. Under the chosen drive the fault matters much less: thermal occupation is small beside $w/\Gamma=0.1$, and the single-step Morse calculation, which uses the true gaps, changes the time by less than a factor of two.

The energies and the lifetime are rough values for a Si–H bond, and the carrier-driven rate was chosen, not measured. A channel current of 1 mA per micrometre of width, plausible for a strongly driven modern transistor, spread over a depth of 2 nm, would require an effective cross section of $3.2\times10^{-19}\ \mathrm{cm^2}$. That figure includes the fraction of carriers energetic enough to excite the mode. Real interfaces also break the assumption of one barrier for all bonds. Level 13 lies only 0.018 eV below the barrier, and level 14 lies 0.104 eV above it. Lowering the barrier by 0.02 eV therefore removes a rung, and raising it by 0.11 eV adds one. Either shift changes the ladder time about tenfold. An ensemble with such disorder has a broad range of lifetimes even if each bond's passage time is exponentially distributed. Electronic resonances that break the bond directly, and the energy dependence of the bath coupling, are not included in any of the factors above. The numerical output below lists the inputs and the main results.

## Computed results

```
Check case N=4, u=1/s, d=2/s
  survival integral: 8.583333 s
  ladder formula: 8.583333 s
Si-H example, inputs (rough)
  vibrational quantum: 0.25 eV
  vibrational lifetime: 1.0 ns
  escape barrier: 2.5 eV
  dissociation energy: 3.3 eV
  temperature: 300 K
  carrier-driven rate w: 1.00e+08 1/s
  channel current per width: 1.0 mA/um
  channel depth: 2.0 nm
  implied effective cross section: 3.20e-19 cm2
Ladder
  thermal occupation: 6.313e-05
  Morse anharmonic constant: 4.923 meV
  Morse level N-1 above ground: 2.482 eV
  Morse level N above ground: 2.604 eV
  target level N: 14
  upward constant u: 1.00063e+08 1/s
  downward constant d: 1.10006e+09 1/s
  ratio r=d/u: 10.9937
  effective vibrational temperature: 1210 K
  rung time 0 to 1: 9.9937e-09 s
  rung time 1 to 2: 5.9931e-08 s
  rung time 2 to 3: 4.4257e-07 s
  rung time 12 to 13: 2.6359e+03 s
  rung time 13 to 14: 2.6908e+04 s
  share of last rung in total: 0.9020
  mean first-passage time: 2.9832e+04 s = 8.287 h
  stationary-population estimate: 2.6908e+04 s
  spread/mean of passage time: 1.000000
  spread/mean with d=0: 0.3861
  slope d ln T / d ln w: -12.62
Neglected effects: time divided by ladder time
  harmonic count N=10: 9.618e-05
  one rung fewer: 0.0980
  one rung more: 10.255
  Morse elements and gaps, single steps: 5.914e-01
  Morse with overtones up to 1.0 eV: 1.691e-03
  tunnelling, barrier quantum 0.1 eV: 2.809e-02
  Morse, overtones and tunnelling: 2.530e-04
  carrier energy scale 0.5 eV: 2.082
  lattice at 400 K, same lifetime: 0.9220
Time without carriers, 300 K: 4.48e+48 s
Combined-model time: 7.546e+00 s
```
